# How Many FFT Points a Plane-Wave Density Needs: a program that tests the result

```python
"""Result under test: N >= 4M+1 uniform points determine the density of
plane-wave orbitals with integer indices -M..M, and no smaller N always does.
Symbols: L cell length, s = x/L, M largest orbital index, N grid points,
q density index, n_q Fourier coefficient of the density.
The example is a one-dimensional model with two Gaussian wells per cell.
Lengths are in nm and energies in eV; the libxc test uses atomic units.
Every FFT grid has a point at x = 0; a shift can change the aliasing errors.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid
from pyscf.dft import libxc

rng = np.random.default_rng(7)


def orbital_values(c, s):
    """Sum of plane waves, without the factor 1/sqrt(L)."""
    m_max = (len(c) - 1) // 2
    m = np.arange(-m_max, m_max + 1)
    return np.exp(2j * np.pi * np.outer(s, m)) @ c


def density_values(orbitals, occupations, s):
    """Density times L, from the orbital values themselves."""
    return sum(f * np.abs(orbital_values(c, s))**2
               for c, f in zip(orbitals, occupations))


def density_coefficients(orbitals, occupations):
    """Explicit convolution; entry q + 2M holds L*n_q."""
    size = len(orbitals[0])
    m_max = (size - 1) // 2
    result = np.zeros(4 * m_max + 1, complex)
    for c, f in zip(orbitals, occupations):
        for a in range(size):
            for b in range(size):
                result[a - b + 2 * m_max] += f * c[a] * np.conj(c[b])
    return result


def grid_series(values):
    """Trigonometric interpolant; an even grid splits its edge bin equally."""
    n = len(values)
    half = n // 2
    q = np.arange(-half, half + 1)
    c = (np.fft.fft(values) / n)[q % n]
    if n % 2 == 0:
        c[0] *= 0.5
        c[-1] *= 0.5
    return q, c


def series_values(q, c, s):
    return (np.exp(2j * np.pi * np.outer(s, q)) @ c).real


def random_orbital(m_max):
    c = rng.normal(size=2*m_max + 1) + 1j * rng.normal(size=2*m_max + 1)
    return c / np.linalg.norm(c)


# Folding, recovery, and the range of clean coefficients.
s_random = rng.random(60)
for M in range(1, 6):
    orbitals = [random_orbital(M), random_orbital(M)]
    occupations = [2.0, 0.7]
    exact = density_coefficients(orbitals, occupations)
    indices = np.arange(-2 * M, 2 * M + 1)
    for N in range(1, 4 * M + 5):
        samples = density_values(orbitals, occupations, np.arange(N) / N)
        bins = np.fft.fft(samples) / N
        folded = np.zeros(N, complex)
        for q, value in zip(indices, exact):
            folded[q % N] += value
        assert np.allclose(bins, folded, atol=1e-12)
        good = np.abs(bins[indices % N] - exact) < 1e-11
        assert np.all(good) == (N >= 4 * M + 1)
        if 2 * M + 1 <= N <= 4 * M:
            clean = N - 2 * M - 1
            assert np.all(good[np.abs(indices) <= clean])
            assert not np.any(good[np.abs(indices) == clean + 1])
        if N >= 4 * M + 1:
            rebuilt = series_values(*grid_series(samples), s_random)
            direct = density_values(orbitals, occupations, s_random)
            assert np.allclose(rebuilt, direct, atol=1e-11)


def indistinguishable_pair(m_max, n):
    """Two normalised orbitals whose densities agree on n <= 4M points."""
    p = (n + 1) // 2
    r = n - p
    first = np.zeros(2 * m_max + 1, complex)
    second = first.copy()
    first[0] += 1 / np.sqrt(2)
    first[p] += -1j / np.sqrt(2)
    second[0] += 1 / np.sqrt(2)
    second[r] += 1j / np.sqrt(2)
    return first, second


s_fine = np.arange(1440) / 1440
for M in range(1, 6):
    for N in range(1, 4 * M + 1):
        pair = indistinguishable_pair(M, N)
        on_grid = [density_values([c], [1], np.arange(N) / N) for c in pair]
        between = [density_values([c], [1], s_fine) for c in pair]
        assert all(abs(np.linalg.norm(c) - 1) < 1e-13 for c in pair)
        assert np.allclose(on_grid[0], on_grid[1], atol=1e-11)
        assert np.max(np.abs(between[0] - between[1])) > 0.5

# Product of a potential limited to |q| <= 2M with an orbital.
for M in range(1, 6):
    c = random_orbital(M)
    v = rng.normal(size=4*M + 1) + 1j * rng.normal(size=4*M + 1)
    v = (v + np.conj(v[::-1])) / 2
    m = np.arange(-M, M + 1)
    exact = np.array([sum(v[a - b + 2*M] * c[b + M] for b in m) for a in m])
    for N in (4 * M, 4 * M + 1):
        s = np.arange(N) / N
        v_grid = series_values(np.arange(-2*M, 2*M + 1), v, s)
        product = np.fft.fft(v_grid * orbital_values(c, s)) / N
        agrees = np.allclose(product[m % N], exact, atol=1e-11)
        assert agrees == (N == 4 * M + 1)


def widest_index_difference(radius):
    """Scan k over a Brillouin zone with the cutoff |m + kappa| <= radius."""
    kappa = np.linspace(-0.5, 0.5, 4001)
    return int(np.max(np.floor(radius - kappa) - np.ceil(-radius - kappa)))


for radius in (3.2, 4.7, 9.1, 9.6, 12.3):
    assert widest_index_difference(radius) == int(np.floor(2 * radius))
k_example_radius = 9.6
k_example_need = 2 * widest_index_difference(k_example_radius) + 1
k_example_gamma = 4 * int(k_example_radius) + 1
assert k_example_need > k_example_gamma

# Example inputs: rough HfO2-like cell and cutoff, round model wells.
L = 0.5
area = 0.25
cutoff = 500.0
well_depths = (150.0, 100.0)
well_centres = (0.06, 0.27)
well_width = 0.02
augmentation_width = 0.015
bands = 4
kinetic = const.hbar**2 / (2 * const.m_e * const.e) * 1e18
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
k_max = np.sqrt(cutoff / kinetic)
index_radius = L * k_max / (2 * np.pi)
M = int(np.floor(index_radius))
N_min = 4 * M + 1


def has_small_factors(n):
    for factor in (2, 3, 5):
        while n % factor == 0:
            n //= factor
    return n == 1


N_fast = N_min
while not has_small_factors(N_fast):
    N_fast += 1


def gaussian_factor(q, width):
    return np.exp(-0.5 * (2 * np.pi * q * width / L)**2)


def potential_coefficient(q):
    total = 0
    for depth, centre in zip(well_depths, well_centres):
        total = total - depth * np.exp(-2j * np.pi * q * centre / L)
    return total * well_width*np.sqrt(2*np.pi)/L * gaussian_factor(q, well_width)


def potential_values(x):
    total = np.zeros_like(x)
    for depth, centre in zip(well_depths, well_centres):
        for image in range(-3, 4):
            d = x - centre - image * L
            total -= depth * np.exp(-d**2 / (2 * well_width**2))
    return total


def solve_model(m_max):
    m = np.arange(-m_max, m_max + 1)
    h = potential_coefficient(m[:, None] - m[None, :])
    h = h + np.diag(kinetic * (2 * np.pi * m / L)**2)
    energies, vectors = np.linalg.eigh(h)
    return energies, [vectors[:, b] for b in range(bands)]


v_fft = np.fft.fft(potential_values(s_fine * L)) / len(s_fine)
q_test = np.arange(-20, 21)
assert np.allclose(v_fft[q_test], potential_coefficient(q_test), atol=1e-9)

energies, orbitals = solve_model(M)
energies_large, orbitals_large = solve_model(40)
points = 800
step = L / points
h_fd = np.diag(potential_values(np.arange(points) * step)
               + 2 * kinetic / step**2)
for j in range(points):
    h_fd[j, (j + 1) % points] -= kinetic / step**2
    h_fd[(j + 1) % points, j] -= kinetic / step**2
energies_fd = np.linalg.eigvalsh(h_fd)
# Second-order differences at this step leave errors of some meV.
assert np.allclose(energies_fd[:5], energies_large[:5], atol=0.05)
gap = energies[bands] - energies[bands - 1]
assert gap > 0.1

occupations = [2.0] * bands
n_exact = density_coefficients(orbitals, occupations) / L
q_exact = np.arange(-2 * M, 2 * M + 1)
n_fine = density_values(orbitals, occupations, s_fine) / L


def hartree_energy(q, c):
    """Energy per cell of sheets uniform over the lateral area."""
    keep = q != 0
    g = 2 * np.pi * q[keep] / L
    return 2 * np.pi * coulomb * L / area * np.sum(np.abs(c[keep])**2 / g**2)


E_hartree = hartree_energy(q_exact, n_exact)
s_field = np.linspace(0, 1, 4001)
rho = density_values(orbitals, occupations, s_field) / L
sheet = cumulative_trapezoid(rho - n_exact[2*M].real, s_field * L, initial=0)
sheet -= np.mean(sheet[:-1])
field = const.e * sheet / (const.epsilon_0 * area * 1e-18)
field_energy = (0.5 * const.epsilon_0 * np.mean(field[:-1]**2)
                * area * L * 1e-27 / const.e)
assert abs(field_energy / E_hartree - 1) < 1e-4

rows = []
for N in (4 * M + 1, 4 * M, 3 * M + 1, 2 * M + 1):
    samples = density_values(orbitals, occupations, np.arange(N) / N) / L
    q, c = grid_series(samples)
    error = np.max(np.abs(series_values(q, c, s_fine) - n_fine))
    rows.append((N, error, hartree_energy(q, c) - E_hartree,
                 np.mean(samples) * L))
assert rows[0][1] < 1e-10 and abs(rows[0][2]) < 1e-9
edge_prediction = 2 * abs(n_exact[-1].imag)
assert abs(rows[1][1] - edge_prediction) < 1e-10
assert rows[1][1] > 1e-8
assert all(abs(row[3] - 2 * bands) < 1e-10 for row in rows)

worst = indistinguishable_pair(M, 4 * M)[0]
worst_samples = density_values([worst], [1], np.arange(4 * M) / (4 * M))
worst_rebuilt = series_values(*grid_series(worst_samples), s_fine)
worst_true = density_values([worst], [1], s_fine)
worst_error = np.max(np.abs(worst_rebuilt - worst_true))
assert np.ptp(worst_samples) < 1e-11

# Effects outside the theorem, for the same example.
n_large = density_values(orbitals_large, occupations, s_fine) / L
basis_error = np.max(np.abs(n_large - n_fine))
basis_energy = 2 * np.sum(energies[:bands] - energies_large[:bands])
assert basis_energy > 0
exchange_factor = 0.75 * (3 / np.pi)**(1 / 3)
rho_test = np.array([0.02, 0.3])
exc = libxc.eval_xc('LDA,', rho_test, spin=0, deriv=0)[0]
assert np.allclose(exc, -exchange_factor * rho_test**(1/3), rtol=1e-7)


def exchange_energy(n_line):
    return (-exchange_factor * coulomb * area * L
            * np.mean((n_line / area)**(4 / 3)))


n_min_grid = density_values(orbitals, occupations, np.arange(N_min)/N_min) / L
E_exchange = exchange_energy(n_fine)
exchange_error = exchange_energy(n_min_grid) - E_exchange
power_rebuilt = series_values(*grid_series(n_min_grid**(4 / 3)), s_fine)
power_true = n_fine**(4 / 3)
power_error = np.max(np.abs(power_rebuilt - power_true)) / np.max(power_true)
assert power_error > 1e-9
first_lost = (N_min + 1) // 2
augmentation_left = gaussian_factor(first_lost, augmentation_width)
k_need = 2 * widest_index_difference(index_radius) + 1

print(f"Cell length: {L:.3f} nm; lateral area: {area:.3f} nm^2")
print(f"Orbital cutoff: {cutoff:.1f} eV")
print(f"Largest wave number: {k_max:.3f} nm^-1")
print(f"Index radius L*k_max/(2 pi): {index_radius:.4f}")
print(f"Largest orbital index M: {M}")
print(f"Largest density index 2M: {2*M}")
print(f"Minimum grid 4M+1: {N_min} points")
print(f"Grid spacing at minimum: {L/N_min:.5f} nm")
print(f"Next length with factors 2,3,5: {N_fast} points")
print(f"Well depths: {well_depths[0]:.1f}, {well_depths[1]:.1f} eV")
print(f"Well centres: {well_centres[0]:.3f}, {well_centres[1]:.3f} nm")
print(f"Well width (standard deviation): {well_width:.3f} nm")
print(f"Doubly occupied orbitals: {bands}")
print("Occupied energies: "
      + ", ".join(f"{e:.3f}" for e in energies[:bands]) + " eV")
print(f"Gap to next level at Gamma: {gap:.3f} eV")
print(f"Mean line density: {n_exact[2*M].real:.3f} nm^-1")
print(f"Peak line density: {np.max(n_fine):.3f} nm^-1")
print(f"Hartree energy per cell: {E_hartree:.6f} eV")
for N, error, energy_error, charge in rows:
    print(f"N={N}: max density error {error:.3e} nm^-1")
    print(f"N={N}: Hartree error {energy_error:.3e} eV")
    print(f"N={N}: electron count {charge:.10f}")
print(f"Predicted error 2|Im n_2M| at N=4M: {edge_prediction:.3e} nm^-1")
print(f"Worst-case orbital, N=4M: error {100*worst_error:.2f} % of mean")
print(f"Basis truncation, max density error: {basis_error:.3e} nm^-1")
print(f"Basis truncation, band-energy sum: {basis_energy:.3e} eV")
print(f"Local exchange energy per cell: {E_exchange:.6f} eV")
print(f"Exchange error on minimum grid: {exchange_error:.3e} eV")
print(f"Max error of n^(4/3) / its peak: {power_error:.3e}")
print(f"Augmentation charge width: {augmentation_width:.3f} nm")
print(f"First index outside minimum grid: {first_lost}")
print(f"Augmentation coefficient there / zeroth one: {augmentation_left:.3e}")
print(f"Minimum grid over all k, example: {k_need} points")
print(f"Index radius of second k test: {k_example_radius:.1f}")
print(f"Second k test, Gamma only: {k_example_gamma} points")
print(f"Second k test, all k: {k_example_need} points")
print("OK")
```

Printed output:

```
Cell length: 0.500 nm; lateral area: 0.250 nm^2
Orbital cutoff: 500.0 eV
Largest wave number: 114.558 nm^-1
Index radius L*k_max/(2 pi): 9.1162
Largest orbital index M: 9
Largest density index 2M: 18
Minimum grid 4M+1: 37 points
Grid spacing at minimum: 0.01351 nm
Next length with factors 2,3,5: 40 points
Well depths: 150.0, 100.0 eV
Well centres: 0.060, 0.270 nm
Well width (standard deviation): 0.020 nm
Doubly occupied orbitals: 4
Occupied energies: -83.144, -48.553, -0.839, 8.383 eV
Gap to next level at Gamma: 2.085 eV
Mean line density: 16.000 nm^-1
Peak line density: 42.544 nm^-1
Hartree energy per cell: 2.536475 eV
N=37: max density error 6.040e-14 nm^-1
N=37: Hartree error 1.332e-15 eV
N=37: electron count 8.0000000000
N=36: max density error 7.222e-04 nm^-1
N=36: Hartree error -9.224e-11 eV
N=36: electron count 8.0000000000
N=28: max density error 3.467e-02 nm^-1
N=28: Hartree error 1.286e-06 eV
N=28: electron count 8.0000000000
N=19: max density error 9.290e-01 nm^-1
N=19: Hartree error 1.081e-03 eV
N=19: electron count 8.0000000000
Predicted error 2|Im n_2M| at N=4M: 7.222e-04 nm^-1
Worst-case orbital, N=4M: error 100.00 % of mean
Basis truncation, max density error: 1.140e+00 nm^-1
Basis truncation, band-energy sum: 6.079e-01 eV
Local exchange energy per cell: -37.093169 eV
Exchange error on minimum grid: 1.383e-07 eV
Max error of n^(4/3) / its peak: 1.530e-04
Augmentation charge width: 0.015 nm
First index outside minimum grid: 19
Augmentation coefficient there / zeroth one: 1.640e-03
Minimum grid over all k, example: 37 points
Index radius of second k test: 9.6
Second k test, Gamma only: 37 points
Second k test, all k: 39 points
OK
```
